# Critical Thickness for Crystallization of Amorphous Silicon at an Aluminium Grain Boundary: a program that tests the result

```python
"""
Result under test: if the interfaces do not interact and layers can be
arbitrarily thin, an amorphous Si film of local thickness h between two Al
grains can lower its free energy by crystallizing only if
    h > h_c = 2*min(delta, g_ca)/dg,   delta = g_c - g_a,
which is 2*delta/dg when delta <= g_ca.
  g_a, g_c : Al/a-Si and Al/c-Si interface energies (eV/nm^2)
  g_ca     : c-Si/a-Si interface energy (eV/nm^2)
  g_gb     : energy of the bare Al grain boundary (eV/nm^2)
  dg       : free energy released per volume of a-Si (eV/nm^3)
Lengths are in nm, energies in eV, temperatures in K.
Material parameters are rough round values for Al-induced crystallization.
"""
import numpy as np
from scipy.constants import e, k
from scipy.optimize import brentq, minimize_scalar
from scipy.special import lambertw

kB = k / e
T = 500.0
enthalpy = 0.12          # eV per atom released on crystallization
entropy_kB = 0.20        # excess entropy of a-Si, k_B per atom
density = 49.0           # atoms per nm^3 in a-Si
g_a, g_c, g_ca, g_gb = 0.8, 2.0, 1.6, 2.2
overlap_range = 0.20     # nm
bilayer = 0.314          # nm, Si(111) bilayer spacing
biaxial_GPa = 180.0
volume_shrinkage = 0.018


def driving_force(temp):
    return density * (enthalpy - temp * entropy_kB * kB)


dg = driving_force(T)
delta = g_c - g_a
h_c = 2 * delta / dg
assert g_gb > 2 * g_a and 0 < delta < g_ca and dg > 0


# Test 1: minimum over every stack of amorphous and crystalline sublayers.
def best_stack_gain(h, ga, gc, gca, drive, layers=1000):
    """Lowest stack energy minus the energy of the all-amorphous film."""
    step = -drive * h / layers
    amorphous, crystal = ga, gc + step
    for _ in range(layers - 1):
        amorphous, crystal = (min(amorphous, crystal + gca),
                              min(crystal, amorphous + gca) + step)
    return min(amorphous + ga, crystal + gc) - 2 * ga


def stack_threshold(ga, gc, gca, drive):
    low, high = 0.001, 5.0
    for _ in range(40):
        middle = 0.5 * (low + high)
        if best_stack_gain(middle, ga, gc, gca, drive) < -1e-9:
            high = middle
        else:
            low = middle
    return high


g_ca_low = 0.7           # case in which amorphous layers stay at the metal
threshold_main = stack_threshold(g_a, g_c, g_ca, dg)
threshold_buried = stack_threshold(g_a, g_c, g_ca_low, dg)
h_c_buried = 2 * g_ca_low / dg
assert abs(threshold_main / h_c - 1) < 1e-6
# Two of 1000 sublayers must stay amorphous: expected grid error 0.2 percent.
assert abs(threshold_buried / h_c_buried - 1) < 3e-3


# Test 2: three-dimensional nuclei, ellipsoids cut off by the metal walls.
nodes, weights = np.polynomial.legendre.leggauss(64)
nodes, weights = 0.5 * (nodes + 1), 0.5 * weights


def nucleus_energy(h, a, b, centre, wall_cost, gca, drive):
    """a: lateral semi-axis, b: vertical semi-axis, centre: height of centre."""
    a, b, centre = (np.atleast_1d(np.asarray(v, float))
                    for v in (a, b, centre))
    energy = np.zeros(len(a))
    for length in (np.minimum(b, centre), np.minimum(b, h - centre)):
        u = length[:, None] * nodes / b[:, None]
        radius_sq = a[:, None]**2 * (1 - u**2)
        slope_term = a[:, None]**2 * u / b[:, None]
        volume = length * ((np.pi * radius_sq) @ weights)
        side = length * ((2*np.pi*np.sqrt(radius_sq + slope_term**2))
                         @ weights)
        contact = np.pi * a**2 * (1 - (length / b)**2)
        energy += gca * side + wall_cost * contact - drive * volume
    return energy


rng = np.random.default_rng(7)
samples = 20000


def sample_shapes(h):
    a = 10**rng.uniform(-1, 3, samples)
    b = h * 10**rng.uniform(np.log10(0.3), np.log10(30), samples)
    return a, b, rng.uniform(0, h, samples)


for gca_case in (g_ca, g_ca_low):
    cheapest = min(delta, gca_case)
    h_below = 0.98 * 2 * cheapest / dg
    a, b, centre = sample_shapes(h_below)
    energies = nucleus_energy(h_below, a, b, centre, delta, gca_case, dg)
    projected = np.pi * a**2
    bound = projected * (2 * cheapest - h_below * dg)
    assert np.all(energies > 0)
    assert np.all(energies >= bound - 1e-6 * projected)
h_above = 1.02 * h_c
a, b, centre = sample_shapes(h_above)
energies_above = nucleus_energy(h_above, a, b, centre, delta, g_ca, dg)
favourable_count = int(np.sum(energies_above < 0))
assert favourable_count > 0


# Test 3: disc and sphere barriers by numerical maximization.
def disc_saddle(h):
    def negative_energy(r):
        area = np.pi * r**2
        before = area * 2 * g_a
        after = area * (2*g_c - h*dg) + 2*np.pi*r*h*g_ca
        return before - after
    best = minimize_scalar(negative_energy, bounds=(0, 50), method="bounded",
                           options={"xatol": 1e-9})
    return best.x, -best.fun


h_disc = 2 * h_c
r_disc = h_disc * g_ca / (h_disc * dg - 2 * delta)
barrier_disc = 8 * np.pi * delta * g_ca**2 / dg**2
r_numeric, barrier_numeric = disc_saddle(h_disc)
assert abs(r_numeric / r_disc - 1) < 1e-5
assert abs(barrier_numeric / barrier_disc - 1) < 1e-8
h_other = 1.3 * h_c
barrier_other = np.pi * h_other**2 * g_ca**2 / (h_other*dg - 2*delta)
assert abs(disc_saddle(h_other)[1] / barrier_other - 1) < 1e-8
easiest = minimize_scalar(lambda h: disc_saddle(h)[1],
                          bounds=(1.1*h_c, 6*h_c), method="bounded",
                          options={"xatol": 1e-7})
assert abs(easiest.x / h_disc - 1) < 1e-3

sphere_diameter = 4 * g_ca / dg
barrier_sphere = 16 * np.pi * g_ca**3 / (3 * dg**2)
sphere = minimize_scalar(
    lambda r: -nucleus_energy(10.0, r, r, 5.0, delta, g_ca, dg)[0],
    bounds=(0.01, 2.0), method="bounded", options={"xatol": 1e-9})
assert abs(2 * sphere.x / sphere_diameter - 1) < 1e-5
assert abs(-sphere.fun / barrier_sphere - 1) < 1e-7


# Test 4: interface overlap, both films becoming the bare boundary at h = 0.
def overlap_change(h, decay):
    def film_cost(gamma):
        return 2*gamma + (g_gb - 2*gamma) * np.exp(-h / decay)
    return film_cost(g_c) - film_cost(g_a) - h * dg


kappa = h_c / overlap_range
overlap_factor = 1 + lambertw(-kappa * np.exp(-kappa)).real / kappa
h_overlap = h_c * overlap_factor
h_root = brentq(overlap_change, 1e-3, 1.01*h_c, args=(overlap_range,))
assert abs(h_root / h_overlap - 1) < 1e-8
long_range = 1.1 * h_c
assert np.all(overlap_change(np.linspace(0.001, 5, 5000), long_range) < 0)

# Test 5: half the area thickens and crystallizes, half thins and stays
# amorphous, with the amount of silicon conserved; rims and interface overlap
# are neglected.
thick, thin = 1.5 * h_c, 0.3 * h_c
mean_thickness = 0.5 * (thick + thin)
gather_change = 0.5*(2*g_c - thick*dg) + 0.5*2*g_a - 2*g_a
uniform_change = 2*g_c - mean_thickness*dg - 2*g_a
assert mean_thickness < h_c and gather_change < 0 < uniform_change

# Sizes of other neglected effects.
GPa_to_eV_nm3 = 1e9 * 1e-27 / e
strain = volume_shrinkage / 3
strain_energy = biaxial_GPa * GPa_to_eV_nm3 * strain**2
h_strain = 2 * delta / (dg - strain_energy)
h_gamma = 2 * (1.1 * g_c - g_a) / dg
assert 1.1 * g_c - g_a < g_ca


def show(label, value, unit, digits=3):
    print(f"{label}: {value:.{digits}f} {unit}".rstrip())


show("Temperature", T, "K", 0)
show("Crystallization enthalpy released", enthalpy, "eV/atom")
show("Excess entropy of a-Si", entropy_kB, "k_B/atom", 2)
show("Atomic density of a-Si", density, "atoms/nm^3", 1)
show("Free energy released per atom", dg/density, "eV/atom", 4)
show("Driving force dg", dg, "eV/nm^3")
show("Al/a-Si interface energy", g_a, "eV/nm^2", 2)
show("Al/c-Si interface energy", g_c, "eV/nm^2", 2)
show("c-Si/a-Si interface energy", g_ca, "eV/nm^2", 2)
show("Bare Al grain boundary energy", g_gb, "eV/nm^2", 2)
show("Wetting gain g_gb - 2 g_a", g_gb - 2*g_a, "eV/nm^2", 2)
show("Increase delta per interface", delta, "eV/nm^2", 2)
show("Same increase in SI units", delta*e*1e18, "J/m^2")
show("Critical thickness h_c", h_c, "nm", 4)
show("Threshold from stack minimization", threshold_main, "nm", 4)
show("Si(111) bilayer spacing", bilayer, "nm")
show("h_c in bilayer spacings", h_c/bilayer, "", 2)
show("Alternative low c-Si/a-Si energy", g_ca_low, "eV/nm^2", 2)
show("Buried-crystal threshold, formula", h_c_buried, "nm", 4)
show("Buried-crystal threshold, stacks", threshold_buried, "nm", 4)
print("Ellipsoids sampled per case:", samples)
print("Favourable ellipsoids at 1.02 h_c:", favourable_count)
show("Film thickness for disc, 2 h_c", h_disc, "nm")
show("Critical disc radius at 2 h_c", r_disc, "nm")
show("Atoms in critical disc", density*np.pi*r_disc**2*h_disc, "", 0)
show("Disc barrier at 2 h_c", barrier_disc, "eV")
show("Disc barrier over k_B T", barrier_disc/(kB*T), "", 1)
show("Disc barrier at 1.3 h_c", barrier_other, "eV")
show("Critical sphere diameter", sphere_diameter, "nm")
show("Sphere barrier", barrier_sphere, "eV")
show("Assumed overlap range", overlap_range, "nm", 2)
show("Ratio kappa = h_c/range", kappa, "")
show("Threshold with overlap", h_overlap, "nm", 4)
show("Change due to overlap", 100*(overlap_factor - 1), "percent", 1)
show("Biaxial modulus", biaxial_GPa, "GPa", 0)
show("Volume shrinkage", 100*volume_shrinkage, "percent", 1)
show("Densification strain energy", strain_energy, "eV/nm^3", 4)
show("Threshold with strain", h_strain, "nm", 4)
show("h_c at 400 K", 2*delta/driving_force(400), "nm", 4)
show("h_c at 700 K", 2*delta/driving_force(700), "nm", 4)
show("h_c if Al/c-Si energy is 10 percent higher", h_gamma, "nm", 4)
show("Mean thickness in redistribution case", mean_thickness, "nm", 4)
show("Thick crystalline part", thick, "nm", 4)
show("Thin amorphous part", thin, "nm", 4)
show("Energy change without overlap, uniform film", uniform_change, "eV/nm^2")
show("Energy change without overlap, redistributed film", gather_change, "eV/nm^2")
print("verified")
```

It prints:

```
Temperature: 500 K
Crystallization enthalpy released: 0.120 eV/atom
Excess entropy of a-Si: 0.20 k_B/atom
Atomic density of a-Si: 49.0 atoms/nm^3
Free energy released per atom: 0.1114 eV/atom
Driving force dg: 5.458 eV/nm^3
Al/a-Si interface energy: 0.80 eV/nm^2
Al/c-Si interface energy: 2.00 eV/nm^2
c-Si/a-Si interface energy: 1.60 eV/nm^2
Bare Al grain boundary energy: 2.20 eV/nm^2
Wetting gain g_gb - 2 g_a: 0.60 eV/nm^2
Increase delta per interface: 1.20 eV/nm^2
Same increase in SI units: 0.192 J/m^2
Critical thickness h_c: 0.4397 nm
Threshold from stack minimization: 0.4397 nm
Si(111) bilayer spacing: 0.314 nm
h_c in bilayer spacings: 1.40
Alternative low c-Si/a-Si energy: 0.70 eV/nm^2
Buried-crystal threshold, formula: 0.2565 nm
Buried-crystal threshold, stacks: 0.2570 nm
Ellipsoids sampled per case: 20000
Favourable ellipsoids at 1.02 h_c: 3467
Film thickness for disc, 2 h_c: 0.879 nm
Critical disc radius at 2 h_c: 0.586 nm
Atoms in critical disc: 47
Disc barrier at 2 h_c: 2.592 eV
Disc barrier over k_B T: 60.2
Disc barrier at 1.3 h_c: 3.650 eV
Critical sphere diameter: 1.173 nm
Sphere barrier: 2.304 eV
Assumed overlap range: 0.20 nm
Ratio kappa = h_c/range: 2.199
Threshold with overlap: 0.3709 nm
Change due to overlap: -15.7 percent
Biaxial modulus: 180 GPa
Volume shrinkage: 1.8 percent
Densification strain energy: 0.0404 eV/nm^3
Threshold with strain: 0.4430 nm
h_c at 400 K: 0.4330 nm
h_c at 700 K: 0.4538 nm
h_c if Al/c-Si energy is 10 percent higher: 0.5130 nm
Mean thickness in redistribution case: 0.3958 nm
Thick crystalline part: 0.6596 nm
Thin amorphous part: 0.1319 nm
Energy change without overlap, uniform film: 0.240 eV/nm^2
Energy change without overlap, redistributed film: -0.600 eV/nm^2
verified
```
